# How many decades does reaction-diffusion recovery take?: a numerical check

```python
"""Recovery after bias-temperature stress in the reaction-diffusion picture.
Result under test: r(x) = 1/(1+sqrt(x)) falls from 0.9 to 0.1 in
4*log10(9) = 3.82 decades of x.
r: remaining drift / drift at end of stress; x: recovery time / stress time.
n: exponent of trap growth N ~ t^n under stress (1/4 atoms, 1/6 molecules).
The approximation is also compared with the underlying diffusion model.
Simulation units: time in stress times, length in sqrt(D * stress time).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import beta, erf, exp1


def approx(x):
    return 1.0 / (1.0 + np.sqrt(x))


def inverse(r):
    return ((1.0 - r) / r) ** 2


def crossing(curve, level, low=-7.0, high=7.0):
    return 10 ** brentq(lambda z: curve(10 ** z) - level, low, high)


def decades(curve, low=-7.0, high=7.0):
    return np.log10(crossing(curve, 0.1, low, high)
                    / crossing(curve, 0.9, low, high))


def diffusion_recovery(x, n):
    """Average survival of hydrogen over its release times.
    The variable v, with (1-u)^n = 1-v^2, removes endpoint singularities."""
    def integrand(v):
        age = 1.0 - (1.0 - v * v) ** (1.0 / n)
        return 2 * v * (2 / np.pi) * np.arctan(np.sqrt(age / x))
    return quad(integrand, 0, 1, limit=300, epsabs=1e-10)[0]


def simulate(p, length, times, escape=False):
    """Finite volumes for interface reaction plus hydrogen diffusion.
    Net release rate is G - K*N^p*C(0); G is zero during recovery."""
    strength, growth, first = 1e4, 1.06, 5e-4
    cells = int(np.ceil(np.log(1 + length * (growth - 1) / first)
                        / np.log(growth)))
    edges = length * (growth ** np.arange(cells + 1) - 1)
    edges /= growth ** cells - 1
    width = np.diff(edges)
    gap = np.diff((edges[1:] + edges[:-1]) / 2)

    def rate(t, y, release):
        conc = y[1:]
        net = release - strength * y[0] ** p * conc[0]
        flux = np.zeros(cells + 1)
        flux[0] = net
        flux[1:-1] = -np.diff(conc) / gap
        if escape:
            flux[-1] = 2 * conc[-1] / width[-1]
        return np.concatenate(([net], (flux[:-1] - flux[1:]) / width))

    options = dict(method="LSODA", rtol=1e-7, atol=1e-10, lband=1, uband=1)
    stress = solve_ivp(rate, (0, 1), np.zeros(cells + 1), args=(strength,),
                       t_eval=[0.5, 1.0], **options)
    assert stress.success
    exponent = np.log2(stress.y[0, 1] / stress.y[0, 0])
    relax = solve_ivp(rate, (0, times[-1]), stress.y[:, -1], args=(0.0,),
                      t_eval=times, **options)
    assert relax.success
    return exponent, relax.y[0] / stress.y[0, -1]


# Approximation: crossings, width, slope, role of prefactor and exponent
x90, x10 = crossing(approx, 0.9), crossing(approx, 0.1)
width_approx = np.log10(x10 / x90)
assert abs(x90 / inverse(0.9) - 1) < 1e-8
assert abs(x10 / inverse(0.1) - 1) < 1e-8
assert abs(width_approx - 4 * np.log10(9)) < 1e-8
for prefactor, power in [(0.3, 0.5), (3.0, 0.5), (1.0, 0.4), (2.0, 0.7)]:
    found = decades(lambda x: 1 / (1 + prefactor * x ** power))
    assert abs(found - 2 * np.log10(9) / power) < 1e-8
logx = np.linspace(-4, 4, 8001)
slope = -np.gradient(approx(10 ** logx), logx)
assert abs(slope.max() - np.log(10) / 8) < 1e-5
assert abs(logx[slope.argmax()]) < 0.01

# Survival of a half-Gaussian profile before an absorbing interface
for age, wait in [(1.0, 0.1), (0.3, 2.0), (2.0, 2.0)]:
    survival = quad(lambda y: np.exp(-y * y / (4 * age))
                    / np.sqrt(np.pi * age) * erf(y / np.sqrt(4 * wait)),
                    0, 15 * np.sqrt(age))[0]
    assert abs(survival - 2 / np.pi * np.arctan(np.sqrt(age / wait))) < 1e-7

# Limits of the recovery integral, and comparison with the simulation
times = np.logspace(-3, 2, 101)
model = {}
for name, p in [("atoms", 1), ("molecules", 2)]:
    n = 1 / (2 * (p + 1))
    early = 2 / np.pi * n * beta(n, 0.5)
    late = 2 / np.pi * n * beta(n, 1.5)
    assert abs((1 - diffusion_recovery(1e-6, n)) / 1e-3 / early - 1) < 5e-3
    assert abs(diffusion_recovery(1e4, n) * 100 / late - 1) < 1e-3
    exponent, simulated = simulate(p, 80.0, times)
    integral = np.array([diffusion_recovery(x, n) for x in times])
    deviation = np.max(np.abs(simulated - integral))
    # 0.01 allows for the grid and for the finite reaction rate
    assert abs(exponent - n) < 0.005
    assert deviation < 0.01
    curve = lambda x, n=n: diffusion_recovery(x, n)
    model[name] = dict(n=n, early=early, late=late, exponent=exponent,
                       deviation=deviation, x90=crossing(curve, 0.9, -4, 4),
                       x10=crossing(curve, 0.1, -4, 4),
                       error=np.max(np.abs(approx(times) - integral)))

# All hydrogen released at the start of stress: limit n = 0
saturated = lambda x: 2 / np.pi * np.arctan(1 / np.sqrt(x))
for x in [0.01, 1.0, 50.0]:
    assert abs(saturated(x) - diffusion_recovery(x, 1e-3)) < 0.005

# Other recovery laws for contrast
width_exponential = decades(lambda x: np.exp(-x))
tau_min, tau_max = 1e-6, 1e6
span = np.log10(tau_max / tau_min)
flat = lambda t: ((exp1(t / tau_max) - exp1(t / tau_min))
                  / np.log(tau_max / tau_min))
width_flat = decades(flat, -8, 8)
assert abs(width_flat - 0.8 * span) < 0.1

# Worked example, rough typical values
stress_time, drift = 1000.0, 50.0             # s, mV
oxide_nm, permittivity = 2.0, 3.9             # equivalent SiO2 thickness
capacitance = permittivity * const.epsilon_0 / (oxide_nm * 1e-9)
traps = capacitance * drift * 1e-3 / const.e * 1e-4
diffusivity, stack_nm = 1e-14, 100.0          # cm2/s, nm
unit_nm = np.sqrt(diffusivity * stress_time) * 1e7
wall = stack_nm / unit_nm
sealed = simulate(1, wall, times)[1]
leaky = simulate(1, wall, np.logspace(-3, 3, 121), escape=True)[1]
sealed90, sealed10 = [10 ** np.interp(-level, -sealed, np.log10(times))
                      for level in (0.9, 0.1)]
width_sealed = np.log10(sealed10 / sealed90)
atoms = model["atoms"]
assert width_sealed < np.log10(atoms["x10"] / atoms["x90"])
assert leaky[-1] > 0.1
permanent = 0.05
width_permanent = decades(lambda x: permanent + (1 - permanent) * approx(x))

print(f"x at 90 percent remaining: {x90:.6f}")
print(f"x at 10 percent remaining: {x10:.3f}")
print(f"time ratio: {x10 / x90:.1f}")
print(f"width of approximation: {width_approx:.3f} decades")
print(f"steepest fall, at x=1: {100 * slope.max():.2f} percent per decade")
print(f"stress time: {stress_time:.0f} s; initial drift: {drift:.1f} mV")
print(f"equivalent oxide thickness: {oxide_nm:.1f} nm")
print(f"relative permittivity: {permittivity:.1f}")
print(f"trap density at end of stress: {traps:.3e} cm^-2")
print(f"time to 90 percent ({0.9 * drift:.1f} mV): "
      f"{x90 * stress_time:.2f} s")
print(f"time to 10 percent ({0.1 * drift:.1f} mV): "
      f"{x10 * stress_time:.0f} s = {x10 * stress_time / 3600:.2f} h")
for t in [1.0, 10.0, 100.0, 1e3, 1e4, 1e5]:
    print(f"drift after {t:.0f} s recovery: "
          f"{drift * approx(t / stress_time):.2f} mV")
for name, m in model.items():
    print(f"{name}: n = {m['n']:.4f}, simulated n = {m['exponent']:.4f}")
    print(f"{name}: early prefactor {m['early']:.4f}, "
          f"late prefactor {m['late']:.4f}")
    print(f"{name}: integral gives x90 = {m['x90']:.5f}, "
          f"x10 = {m['x10']:.2f}")
    print(f"{name}: integral width "
          f"{np.log10(m['x10'] / m['x90']):.3f} decades")
    print(f"{name}: largest |approximation - integral| on "
          f"x=0.001..100: {m['error']:.4f}")
    print(f"{name}: largest |simulation - integral|: {m['deviation']:.5f}")
print(f"width for n=0 (early bond exhaustion): "
      f"{decades(saturated):.3f} decades")
print(f"width of single exponential: {width_exponential:.3f} decades")
print(f"flat log distribution: emission times {tau_min:.0e} to "
      f"{tau_max:.0e} s")
print(f"flat log distribution over {span:.0f} decades: width "
      f"{width_flat:.3f} decades")
print(f"width with {100 * permanent:.0f} percent permanent drift: "
      f"{width_permanent:.3f} decades")
for delay in [1e-3, 1.0]:
    print(f"drift lost before first reading at {delay:g} s: "
          f"{100 * (1 - approx(delay / stress_time)):.3f} percent")
print(f"assumed D: {diffusivity:.0e} cm2/s; gate stack: {stack_nm:.0f} nm")
print(f"sqrt(D*t) at end of stress: {unit_nm:.1f} nm")
print(f"sqrt(D*t) at 10 percent time: {unit_nm * np.sqrt(x10):.0f} nm")
print(f"sealed stack, atoms: x90 = {sealed90:.5f}, x10 = {sealed10:.3f}")
print(f"sealed stack, atoms: width {width_sealed:.3f} decades")
print(f"escaping hydrogen, atoms: drift left at x=1000: "
      f"{100 * leaky[-1]:.1f} percent")
print("tests ok")
```

It prints:

```
x at 90 percent remaining: 0.012346
x at 10 percent remaining: 81.000
time ratio: 6561.0
width of approximation: 3.817 decades
steepest fall, at x=1: 28.78 percent per decade
stress time: 1000 s; initial drift: 50.0 mV
equivalent oxide thickness: 2.0 nm
relative permittivity: 3.9
trap density at end of stress: 5.388e+11 cm^-2
time to 90 percent (45.0 mV): 12.35 s
time to 10 percent (5.0 mV): 81000 s = 22.50 h
drift after 1 s recovery: 48.47 mV
drift after 10 s recovery: 45.45 mV
drift after 100 s recovery: 37.99 mV
drift after 1000 s recovery: 25.00 mV
drift after 10000 s recovery: 12.01 mV
drift after 100000 s recovery: 4.55 mV
atoms: n = 0.2500, simulated n = 0.2500
atoms: early prefactor 0.8346, late prefactor 0.5564
atoms: integral gives x90 = 0.01557, x10 = 30.39
atoms: integral width 3.291 decades
atoms: largest |approximation - integral| on x=0.001..100: 0.0730
atoms: largest |simulation - integral|: 0.00011
molecules: n = 0.1667, simulated n = 0.1667
molecules: early prefactor 0.7731, late prefactor 0.5798
molecules: integral gives x90 = 0.01788, x10 = 33.02
molecules: integral width 3.266 decades
molecules: largest |approximation - integral| on x=0.001..100: 0.0640
molecules: largest |simulation - integral|: 0.00011
width for n=0 (early bond exhaustion): 3.201 decades
width of single exponential: 1.340 decades
flat log distribution: emission times 1e-06 to 1e+06 s
flat log distribution over 12 decades: width 9.616 decades
width with 5 percent permanent drift: 4.369 decades
drift lost before first reading at 0.001 s: 0.100 percent
drift lost before first reading at 1 s: 3.065 percent
assumed D: 1e-14 cm2/s; gate stack: 100 nm
sqrt(D*t) at end of stress: 31.6 nm
sqrt(D*t) at 10 percent time: 285 nm
sealed stack, atoms: x90 = 0.01553, x10 = 6.868
sealed stack, atoms: width 2.646 decades
escaping hydrogen, atoms: drift left at x=1000: 31.2 percent
tests ok
```
